**Cusps, ground energy and basis-set error of one-dimensional contact helium**

The program treats two electrons on a line with nuclear attraction \(-Z\delta(x_i)\) and repulsion \(\lambda\delta(x_1-x_2)\), for \(Z=2\) and \(\lambda=1\) in atomic units. A one-variable integral equation gives a ground energy of \(-3.15539\) hartree. The program asserts that this agrees within \(5\times10^{-5}\) hartree with a variational calculation in exponentials of \(|x_1|\), \(|x_2|\) and \(|x_1-x_2|\), and that the derivative jumps of that solution match \(-2Z\psi\) and \(\lambda\psi\) within 5% at one point on each line. It also asserts that the reduced plane-wave equation reproduces a direct diagonalization in a small basis. The leading basis error is \(A/K\), where \(K\) is the momentum cutoff, \(A=(4Z^2N_f+\lambda^2N_g)/\pi\), and \(N_f\), \(N_g\) are the integrals of \(\psi^2\) along a nuclear line and along \(x_1=x_2\). The extrapolated coefficient is asserted to match this formula within 1% for plane waves, also for an attractive pair with \(Z=1\) and \(\lambda=-2\), and within 5% for oscillator functions. The output shows 470.2 eV/Å predicted, 470.2 eV/Å from plane waves and 471.3 eV/Å from oscillator functions.

## Numerical verification

```python
"""One-dimensional helium with contact interactions (atomic units inside):
  H = -(d1^2 + d2^2)/2 - Z delta(x1) - Z delta(x2) + lam delta(x1-x2).
Results under test:
  * derivative jumps -2 Z psi at a nucleus line and +lam psi in u = x1-x2;
  * the ground energy from a one-variable integral equation;
  * basis error A/K for plane waves |p| < K, with
    A = (4 Z^2 Nf + lam^2 Ng)/pi, Nf = int psi(0,x)^2, Ng = int psi(x,x)^2,
    and the same law with K = sqrt(2 omega N) for N oscillator functions.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
Z, LAM = 2.0, 1.0
BOX = 10.0


def largest_eigenvalue(matrix):
    n = len(matrix)
    return eigh(matrix, eigvals_only=True, subset_by_index=[n - 1, n - 1])[0]


def energy_line(z, lam, step=0.15, t_max=12.0):
    """Ground energy on the infinite line, complete momentum space."""
    n = int(round(t_max / step))
    t = step * np.arange(-n, n + 1)
    q = 2 * np.sinh(t)
    root_w = np.sqrt(2 * np.cosh(t) * step)
    ww = np.outer(root_w, root_w)

    def condition(energy):
        k2 = -2 * energy
        w = ww / np.pi / (q[:, None]**2 + q[None, :]**2 + k2)
        c = ww / np.pi / (q[:, None]**2 + (q[None, :] - q[:, None])**2 + k2)
        pair = 1 / np.sqrt(q**2 + 2 * k2)
        a = z * (np.diag(1 / np.sqrt(q**2 + k2)) + w)
        a -= 2 * z * lam * (c / (1 + lam * pair)) @ c.T
        return largest_eigenvalue((a + a.T) / 2) - 1

    return brentq(condition, -4.5, -1.2, xtol=1e-12)


def energy_plane_waves(z, lam, m):
    """Variational energy with waves n = -m..m in a periodic box."""
    n = np.arange(-m, m + 1)
    q = 2 * np.pi * n / BOX
    total = np.arange(-2 * m, 2 * m + 1)
    partner = total[None, :] - n[:, None]
    allowed = np.abs(partner) <= m
    p2 = (2 * np.pi * partner / BOX)**2

    def condition(energy):
        w = 2 / BOX / (q[:, None]**2 + q[None, :]**2 - 2 * energy)
        c = np.where(allowed, 2 / BOX / (q[:, None]**2 + p2 - 2 * energy), 0.0)
        pair = c.sum(axis=0)
        a = z * (np.diag(w.sum(axis=1)) + w)
        a -= 2 * z * lam * (c / (1 + lam * pair)) @ c.T
        return largest_eigenvalue((a + a.T) / 2) - 1

    return brentq(condition, -4.5, -1.2, xtol=1e-10)


def energy_plane_waves_direct(z, lam, m):
    """Same variational energy by diagonalizing the full two-body matrix."""
    n = np.arange(-m, m + 1)
    size = len(n)
    one = np.diag(0.5 * (2 * np.pi * n / BOX)**2) - z / BOX
    unit = np.eye(size)
    total = (n[:, None] + n[None, :]).ravel()
    h = np.kron(one, unit) + np.kron(unit, one)
    h += lam / BOX * (total[:, None] == total[None, :])
    return eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0]


def energy_oscillator(z, lam, omega, size):
    """Full diagonalization, oscillator functions 0..size-1 per electron."""
    x = 0.04 * np.arange(-250, 251)
    phi = np.zeros((size, len(x)))
    phi[0] = (omega / np.pi)**0.25 * np.exp(-omega * x**2 / 2)
    phi[1] = np.sqrt(2 * omega) * x * phi[0]
    for k in range(2, size):
        phi[k] = (np.sqrt(2 * omega / k) * x * phi[k - 1]
                  - np.sqrt((k - 1) / k) * phi[k - 2])
    k = np.arange(size)
    off = -omega / 4 * np.sqrt((k[:-2] + 1.0) * (k[:-2] + 2.0))
    h = np.diag(omega / 4 * (2 * k + 1)) + np.diag(off, 2) + np.diag(off, -2)
    at_zero = phi[:, 250]
    h = h - z * np.outer(at_zero, at_zero)
    a, b = np.triu_indices(size)
    even = (a + b) % 2 == 0
    a, b = a[even], b[even]
    norm = np.where(a == b, 0.5, np.sqrt(0.5))
    unit = np.eye(size)
    big = (h[np.ix_(a, a)] * unit[np.ix_(b, b)]
           + h[np.ix_(b, b)] * unit[np.ix_(a, a)]
           + h[np.ix_(a, b)] * unit[np.ix_(b, a)]
           + h[np.ix_(b, a)] * unit[np.ix_(a, b)])
    products = phi[a] * phi[b]
    big = 2 * big + 4 * lam * 0.04 * products @ products.T
    big *= np.outer(norm, norm)
    return eigh(big, eigvals_only=True, subset_by_index=[0, 0])[0]


def exponential_elements(f, g):
    """Overlap, kinetic, nuclear-line and pair-line integrals of
    exp(-a|x1|-b|x2|-c|x1-x2|) for parameter rows f and g."""
    a1, b1, c1 = (v[:, None] for v in f)
    a2, b2, c2 = (v[None, :] for v in g)
    ab, bc, ca = a1 + a2 + b1 + b2, b1 + b2 + c1 + c2, c1 + c2 + a1 + a2
    s = 2 * (ab + bc + ca) / (ab * bc * ca)
    kin = 0.5 * ((a1 * a2 + b1 * b2 + 2 * c1 * c2) * s
                 + (a1 * c2 + c1 * a2) * (s - 4 / (bc * ab))
                 + (b1 * c2 + c1 * b2) * (s - 4 / (ca * ab)))
    return s, kin, 2 / bc + 2 / ca, 2 / ab


# Reference energy and line densities from the integral equation
e_ref = energy_line(Z, LAM)
assert abs(e_ref - energy_line(Z, LAM, step=0.1)) < 1e-8
assert abs(energy_line(Z, 0.0) + Z**2) < 1e-8


def line_densities(z, lam, d=1e-3):
    nf = -(energy_line(z + d, lam) - energy_line(z - d, lam)) / (4 * d)
    ng = (energy_line(z, lam + d) - energy_line(z, lam - d)) / (2 * d)
    return nf, ng


nf, ng = line_densities(Z, LAM)
assert abs(2 * e_ref + 2 * Z * nf - LAM * ng) < 1e-5

# Independent variational solution with functions that can form cusps
exps = [1.2, 1.7, 2.3, 3.2, 5.0, 8.0]
pars = np.array([(a, b, c) for i, a in enumerate(exps) for b in exps[i:]
                 for c in (-0.7, -0.3, 0.0, 0.5, 1.5, 4.0)]).T
swapped = pars[[1, 0, 2]]
S, T, VN, VE = (u + v for u, v in zip(exponential_elements(pars, pars),
                                      exponential_elements(pars, swapped)))
scale = 1 / np.sqrt(np.diag(S))
S, T, VN, VE = (mat * np.outer(scale, scale) for mat in (S, T, VN, VE))
s_val, s_vec = eigh(S)
keep = s_val > 1e-9
X = s_vec[:, keep] / np.sqrt(s_val[keep])
ev, vec = eigh(X.T @ (T - Z * VN + LAM * VE) @ X)
e_exp = ev[0]
coef = X @ vec[:, 0]
nf_exp, ng_exp = coef @ VN @ coef / 2, coef @ VE @ coef
assert -1e-6 < e_exp - e_ref < 5e-5
assert abs(nf_exp / nf - 1) < 0.01 and abs(ng_exp / ng - 1) < 0.01

# Derivative jumps of that solution, at a point of each line
point = 0.3 / BOHR
a, b, c = pars
amp = coef * scale
left, right = np.exp(-(b + c) * point), np.exp(-(a + c) * point)
jump_n = amp @ (-2 * a * left - 2 * b * right) / (amp @ (left + right))
diag = np.exp(-(a + b) * point)
jump_e = amp @ (-2 * c * diag) / (amp @ diag)
# pointwise slopes converge more slowly than the energy
assert abs(jump_n / (-2 * Z) - 1) < 0.05
assert abs(jump_e / LAM - 1) < 0.05

# Plane waves: reduction against direct matrix, then the error law
small = energy_plane_waves_direct(Z, LAM, 10)
assert abs(small - energy_plane_waves(Z, LAM, 10)) < 1e-7


def predicted(z, lam, f, g):
    return (4 * z**2 * f + lam**2 * g) / np.pi


def extrapolate(k, err):
    """Limit of K*error, removing the next power of 1/K."""
    return (err[-1] * k[-1]**2 - err[-2] * k[-2]**2) / (k[-1] - k[-2])


A = predicted(Z, LAM, nf, ng)
waves = np.array([40, 80, 160, 320])
k_pw = np.pi * (2 * waves + 1) / BOX
err_pw = np.array([energy_plane_waves(Z, LAM, m) for m in waves]) - e_ref
A_pw = extrapolate(k_pw, err_pw)
slope_pw = -np.log(err_pw[-1] / err_pw[-2]) / np.log(k_pw[-1] / k_pw[-2])
assert abs(A_pw / A - 1) < 0.01
assert abs(slope_pw - 1) < 0.05

# Attractive pair: here the electron-electron cusp matters much more
z2, lam2 = 1.0, -2.0
e2 = energy_line(z2, lam2)
nf2, ng2 = line_densities(z2, lam2)
A2 = predicted(z2, lam2, nf2, ng2)
share2 = lam2**2 * ng2 / np.pi / A2
err2 = np.array([energy_plane_waves(z2, lam2, m) for m in waves[-2:]]) - e2
A2_pw = extrapolate(k_pw[-2:], err2)
assert share2 > 0.1
assert abs(A2_pw / A2 - 1) < 0.01

# Oscillator functions
omega = 4.0
sizes = np.array([20, 40, 80])
k_ho = np.sqrt(2 * omega * (sizes - 0.5))
err_ho = np.array([energy_oscillator(Z, LAM, omega, n) for n in sizes]) - e_ref
A_ho = extrapolate(k_ho, err_ho)
slope_ho = -np.log(err_ho[-1] / err_ho[-2]) / np.log(sizes[-1] / sizes[-2])
assert np.all(err_ho > 0)
assert abs(A_ho / A - 1) < 0.05
assert 0.38 < slope_ho < 0.55

to_a = HARTREE / BOHR
print(f"Nuclear strength Z = {Z:.1f}, repulsion lam = {LAM:.1f} (atomic units)")
print(f"Ground energy, integral equation: {e_ref:.7f} hartree")
print(f"Ground energy, integral equation: {e_ref * HARTREE:.4f} eV")
print(f"Topic value -3.1554 minus computed: {-3.1554 - e_ref:.2e} hartree")
print(f"Cusp-type exponential basis: {len(a)} functions, {keep.sum()} kept")
print(f"  its energy error: {(e_exp - e_ref) * HARTREE:.2e} eV")
print("Cusp ratios (jump of derivative / psi), 0.3 angstrom from the origin:")
print(f"  nucleus: found {jump_n / BOHR:.4f}, "
      f"law {-2 * Z / BOHR:.4f} 1/angstrom")
print(f"  electrons: found {jump_e / BOHR:.4f}, "
      f"law {LAM / BOHR:.4f} 1/angstrom")
print(f"Line density Nf = {nf / BOHR:.5f} 1/angstrom")
print(f"Line density Ng = {ng / BOHR:.5f} 1/angstrom")
print(f"Error coefficient A, predicted: {A * to_a:.3f} eV/angstrom")
print(f"  nuclear part: {4 * Z**2 * nf / np.pi * to_a:.3f} eV/angstrom")
print(f"  electron part: {LAM**2 * ng / np.pi * to_a:.3f} eV/angstrom")
print(f"Plane waves, periodic box of {BOX * BOHR:.4f} angstrom:")
for m, k, err in zip(waves, k_pw, err_pw):
    print(f"  {2 * m + 1} waves, K = {k / BOHR:.2f} 1/angstrom, "
          f"error {err * HARTREE:.4f} eV")
print(f"  A extrapolated: {A_pw * to_a:.3f} eV/angstrom")
print(f"  last local power of 1/K: {slope_pw:.4f}")
print(f"Oscillator functions, hbar omega = {omega * HARTREE:.3f} eV:")
for n, k, err in zip(sizes, k_ho, err_ho):
    print(f"  N = {n}, K = {k / BOHR:.2f} 1/angstrom, "
          f"error {err * HARTREE:.4f} eV")
print(f"  A extrapolated: {A_ho * to_a:.3f} eV/angstrom")
print(f"  last local power of 1/N: {slope_ho:.4f}")
print(f"Attractive test, Z = {z2:.1f}, lam = {lam2:.1f} (atomic units):")
print(f"  energy {e2 * HARTREE:.4f} eV, electron share of A {share2:.4f}")
print(f"  A predicted {A2 * to_a:.3f}, extrapolated "
      f"{A2_pw * to_a:.3f} eV/angstrom")
print(f"K for 0.01 eV error by leading law: "
      f"{A * to_a / 0.01:.0f} 1/angstrom")
print("OK")
```

Running it gives:

```
Nuclear strength Z = 2.0, repulsion lam = 1.0 (atomic units)
Ground energy, integral equation: -3.1553897 hartree
Ground energy, integral equation: -85.8625 eV
Topic value -3.1554 minus computed: -1.03e-05 hartree
Cusp-type exponential basis: 126 functions, 64 kept
  its energy error: 2.67e-05 eV
Cusp ratios (jump of derivative / psi), 0.3 angstrom from the origin:
  nucleus: found -7.5548, law -7.5589 1/angstrom
  electrons: found 1.8878, law 1.8897 1/angstrom
Line density Nf = 3.31071 1/angstrom
Line density Ng = 1.31719 1/angstrom
Error coefficient A, predicted: 470.228 eV/angstrom
  nuclear part: 458.819 eV/angstrom
  electron part: 11.409 eV/angstrom
Plane waves, periodic box of 5.2918 angstrom:
  81 waves, K = 48.09 1/angstrom, error 9.0237 eV
  161 waves, K = 95.58 1/angstrom, error 4.7284 eV
  321 waves, K = 190.57 1/angstrom, error 2.4194 eV
  641 waves, K = 380.55 1/angstrom, error 1.2236 eV
  A extrapolated: 470.203 eV/angstrom
  last local power of 1/K: 0.9858
Oscillator functions, hbar omega = 108.846 eV:
  N = 20, K = 23.60 1/angstrom, error 16.6537 eV
  N = 40, K = 33.59 1/angstrom, error 12.3409 eV
  N = 80, K = 47.66 1/angstrom, error 9.0501 eV
  A extrapolated: 471.287 eV/angstrom
  last local power of 1/N: 0.4474
Attractive test, Z = 1.0, lam = -2.0 (atomic units):
  energy -74.5408 eV, electron share of A 0.4648
  A predicted 179.351, extrapolated 179.311 eV/angstrom
K for 0.01 eV error by leading law: 47023 1/angstrom
OK
```
